\section*{Question}

I model a dc discharge in air in a chamber for cleaning wafers. One striation holds a cloud of alumina grains, and the cloud forms a crystal. I change one condition at a time:

\begin{enumerate}
\item the kinetic temperature of the grains is multiplied by 2, with the ions unchanged;
\item the ion density is multiplied by 1.5;
\item the number density of the grains is multiplied by 0.5;
\item the grain radius is multiplied by 0.8;
\item the gas is heated so that ions and grains share a temperature higher by the factor 1.2.
\end{enumerate}

In which direction does each change move the crystal relative to its melting line, by how much, and does the crystal melt?

\section*{Premises and the melting line}

The grains are classical and carry equal charges $Q$ of one sign. Two grains at distance $r$ interact through the isotropic Yukawa energy
\begin{equation}
\phi(r)=\frac{Q^2}{4\pi\varepsilon_0 r}\,\exp(-r/\lambda_D).
\end{equation}
I let singly charged ions of density $n_i$ and temperature $T_i$ do the screening, so that
\begin{equation}
\lambda_D=\sqrt{\frac{\varepsilon_0 k_B T_i}{e^2 n_i}} .
\end{equation}
For the charge I take the capacitance of an isolated sphere of radius $a$. With $V$ the magnitude of the surface potential relative to the plasma,
\begin{equation}
|Q|=4\pi\varepsilon_0 aV .
\end{equation}

The length unit is $\Delta=n_d^{-1/3}$, where $n_d$ is the number density of the grains. I evaluate the neighbour spring at $r=\Delta$. Two derivatives of the Yukawa energy give
\begin{equation}
\phi''(\Delta)=\frac{2Q^2}{4\pi\varepsilon_0\Delta^3}\,f(\kappa),
\qquad
f(\kappa)=\left(1+\kappa+\frac{\kappa^2}{2}\right)\exp(-\kappa),
\qquad
\kappa=\frac{\Delta}{\lambda_D}.
\end{equation}
I write the restoring constant of a grain as $g\,\phi''(\Delta)$, where the number $g$ stands for the arrangement of the neighbours and is taken as independent of $\kappa$. Equipartition at the grain temperature $T_d$ then gives, for the displacement $u$ along one direction,
\begin{equation}
\frac{\langle u^2\rangle}{\Delta^2}=\frac{k_BT_d}{g\,\phi''(\Delta)\,\Delta^2}=\frac{1}{2g\,\Gamma_*},
\qquad
\Gamma_*=\Gamma f(\kappa),
\qquad
\Gamma=\frac{Q^2}{4\pi\varepsilon_0\Delta k_BT_d}.
\end{equation}

The Lindemann criterion puts melting at a fixed value of $\langle u^2\rangle/\Delta^2$. I take this value, too, as independent of $\kappa$. The melting line is therefore
\begin{equation}
\Gamma\left(1+\kappa+\frac{\kappa^2}{2}\right)\exp(-\kappa)=C .
\end{equation}
At $\kappa=0$ the bracket and the exponential are both 1, so $C$ is the melting value of $\Gamma$ for the one-component plasma, that is, for point charges on a uniform neutralising background. I use the assumed value $C=$ 106. In the convention that replaces $\Delta$ by the Wigner--Seitz radius $(3/4\pi n_d)^{1/3}$, the same value reads 171. The model is crystalline for $\Gamma_*>C$ and molten for $\Gamma_*<C$.

\section*{Response exponents}

Differentiation gives $f'(\kappa)=-\tfrac12\kappa^2\exp(-\kappa)$, and hence
\begin{equation}
\frac{d\ln f}{d\ln\kappa}=-\sigma(\kappa),
\qquad
\sigma(\kappa)=\frac{\kappa^3}{2+2\kappa+\kappa^2}.
\end{equation}
Since $1/\sigma=1/\kappa+2/\kappa^2+2/\kappa^3$ falls as $\kappa$ grows, $\sigma$ rises with $\kappa$. Inserting the charge, the spacing and the Debye length, I obtain
\begin{equation}
d\ln\Gamma_*=2\,d\ln a+2\,d\ln V-d\ln T_d+\frac{1+\sigma}{3}\,d\ln n_d-\frac{\sigma}{2}\,d\ln n_i+\frac{\sigma}{2}\,d\ln T_i .
\end{equation}
Each coefficient is the percentage change of $\Gamma_*$ per percent of change in its variable, for small changes. In every case below, the variables that are not named stay fixed.

\section*{Starting point}

The gas, the ions and the grains start at 300 K. My assumed model parameters are a grain radius of 1.5 $\mu$m, a surface potential of magnitude 3 V, a density of 15 grains per mm$^3$ and a Debye length of 85 $\mu$m. They give 3125 elementary charges per grain and a spacing of 405 $\mu$m. The charge density of the grains is 0.237 of that of the ions. This fraction is below 1, so negatively charged grains leave room for a positive electron density in the charge balance. None of the five changes raises the fraction.

The two coordinates of the starting point are $\Gamma_0=$ 1342 and $\kappa_0=$ 4.77. The screening factor is $f(\kappa_0)=$ 0.145, and the product is $\Gamma_*=$ 195. This exceeds $C$, so the model starts as a crystal. The exponent function has the value $\sigma(\kappa_0)=$ 3.17.

\section*{Change 1: hotter grains, unchanged ions}

\textbf{Reasoning.} The grain temperature does not enter the springs. It sets the energy available for displacements, so hotter grains swing wider and the crystal moves towards melting. The exponent is $-1$, and it does not depend on $\kappa$. A factor of 2 in temperature must divide $\Gamma_*$ by the same factor.

\textbf{Calculation.} I find $\Gamma_*=$ 97.5, which is below $C$: the crystal melts. The melting temperature of the grains follows from $\Gamma_*\propto 1/T_d$,
\begin{equation}
T_{d,m}=T_d\,\frac{\Gamma_*}{C},
\end{equation}
with the starting values on the right. It is 552 K.

\section*{Change 2: more ions}

\textbf{Reasoning.} More ions shorten the Debye length. The charge on each grain and the spacing stay as they were, so $\Gamma$ does not move, but the neighbour now sits more screening lengths away. The spring weakens and $\Gamma_*$ falls. The initial exponent is $-\sigma/2=$ −1.58, which by itself would predict $\Gamma_*=$ 103. As $\kappa$ rises along the way, $\sigma$ rises with it, so the full fall must be deeper than this estimate.

\textbf{Calculation.} The new screening parameter is $\kappa_0$ times the square root of 1.5, or 5.84. For the finite change I integrate the exponent:
\begin{equation}
\ln\frac{\Gamma_*(\kappa)}{\Gamma_*(\kappa_0)}=-\int_{\kappa_0}^{\kappa}\frac{\sigma(x)}{x}\,dx=\ln\frac{f(\kappa)}{f(\kappa_0)} .
\end{equation}
The result is $\Gamma_*=$ 93.1, a fall of 52.3\%. The crystal melts. The line is crossed where $\Gamma_0f(\kappa)=C$, at $\kappa=$ 5.66. Because $\kappa^2\propto n_i$, this corresponds to an ion density 1.41 times the starting one.

\section*{Change 3: fewer grains per volume}

\textbf{Reasoning.} A thinner cloud has a larger spacing. This lowers the bare Coulomb energy at the neighbour distance, and it also places more screening lengths between neighbours. Both effects reduce $\Gamma_*$. The initial exponent in $n_d$ is $(1+\sigma)/3=$ 1.39, and the estimate with this exponent held fixed is 74.5. Here, too, $\kappa$ rises on the way, so the full result must lie lower.

\textbf{Calculation.} The spacing grows by the factor 1.26, which brings $\kappa$ to 6.01. With
\begin{equation}
\Gamma_*=\Gamma_0\,\frac{\kappa_0}{\kappa}\,f(\kappa)
\end{equation}
I get $\Gamma_*=$ 65.5, a fall of 66.4\%, and the crystal melts. Setting the same expression equal to $C$ gives $\kappa=$ 5.47. With $n_d\propto\kappa^{-3}$ at fixed Debye length, melting occurs at 9.97 grains per mm$^3$.

\section*{Change 4: smaller grains}

\textbf{Reasoning.} At a fixed surface potential the charge is proportional to the radius. The interaction contains the charge squared, while neither the spacing nor the Debye length changes. The crystal therefore moves towards melting with the exponent 2, whatever the screening. The starting reserve $\Gamma_*/C$ is 1.84, and the change uses up a factor of 1.56. The reserve is larger, so the crystal should survive.

\textbf{Calculation.} I find $\Gamma_*=$ 125, still above $C$. The crystal stays, with a smaller reserve. The radius at which it would melt is
\begin{equation}
a_m=a\sqrt{\frac{C}{\Gamma_*}},
\end{equation}
again with the starting values on the right, or 1.11 $\mu$m.

\section*{Change 5: hotter gas}

\textbf{Reasoning.} Now $T_i=T_d=T$, and two effects compete. The grains swing more strongly, with the exponent $-1$ as in change 1. The hotter ions screen less, which stiffens the springs with the exponent $\sigma/2$. Together,
\begin{equation}
\frac{d\ln\Gamma_*}{d\ln T}=\frac{\sigma(\kappa)}{2}-1 .
\end{equation}
The sign is decided by whether $\sigma$ exceeds 2. The boundary is the positive root of
\begin{equation}
\kappa^3=2\kappa^2+4\kappa+4,
\end{equation}
which is $\kappa_x=$ 3.48. My starting point has the larger $\kappa$, so heating must move this crystal away from melting. The exponent is 0.583. It shrinks as the Debye length grows, so the gain must be smaller than the estimate 217 for $\Gamma_*$ with a fixed exponent.

\textbf{Calculation.} The screening parameter drops to 4.35, the bare coupling to 1118, and the product rises to $\Gamma_*=$ 213. This is a gain of 9.25\%: the hotter crystal lies further from its melting line.

Further heating reaches a maximum of $\Gamma_*$ at $\kappa=\kappa_x$, since
\begin{equation}
\Gamma_*(T)=\Gamma_0\,\frac{\kappa^2}{\kappa_0^2}\,f(\kappa),
\qquad
\kappa=\kappa_0\sqrt{\frac{T_0}{T}},
\end{equation}
where $T_0$ is the starting temperature. The maximum is 232 at 564 K, and beyond it heating brings the crystal back towards melting. In the other direction, cooling strengthens the screening. The equation $\Gamma_*(T)=C$ has a root below the starting temperature, at 160 K, where the model crystal melts on cooling.

\section*{Answer}

\begin{center}
\begin{tabular}{llll}
Change & Initial exponent & New $\Gamma_*$ & State \\
\hline
$T_d$ times 2 & $-1$ & 97.5 & molten \\
$n_i$ times 1.5 & −1.58 & 93.1 & molten \\
$n_d$ times 0.5 & 1.39 & 65.5 & molten \\
$a$ times 0.8 & $2$ & 125 & crystal \\
$T_i=T_d$ times 1.2 & 0.583 & 213 & crystal
\end{tabular}
\end{center}

Per percent of change, the grain radius has the largest effect of the five at the starting point. Changes 1 and 5 both heat the grains and yet have opposite signs: in change 5 the ions are heated as well, and at this $\kappa$ the loss of screening outweighs the stronger motion. For $\kappa<\kappa_x$ the same derivative is negative, and a small rise of the common temperature moves the crystal towards melting.

These answers hold for the model as stated: Yukawa pairs, screening by ions, a fixed surface potential, and $g$ and the Lindemann ratio independent of $\kappa$.